# Polysilicon-Gate Depletion: The Square Law and Its Limits: a program that tests the result

```python
"""Polysilicon-gate depletion: test of psi = D^2 / (2 q eps_s N).
psi: potential drop in the gate (V); D: displacement at its oxide face;
eps_s: absolute silicon permittivity; N: active donor density.
Internal units: nm, V, eV and elementary charges, so q = 1.
The depletion result is compared with numerical Poisson solutions using
Boltzmann, Fermi and quantum (Schroedinger-Poisson) electrons.
The model is a slab with an oxide face on each side and neutral middle.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

q = sc.e
eps0 = sc.epsilon_0 / q * 1e-9               # e/(V nm)
hbar2_m = sc.hbar**2 / sc.m_e / q * 1e18     # eV nm^2
k_B = sc.k / q                             # eV/K

# Rough typical inputs for an n+ polysilicon gate on SiO2
eps_r_si, eps_r_ox = 11.7, 3.9
doping_cm3, field_MVcm, t_ox, T = 5e19, 5.0, 2.0, 300.0
m_long, m_trans = 0.916, 0.19
gap, Nv_cm3 = 1.12, 1.8e19
barrier, m_ox, v_drift_cm = 3.1, 0.42, 1e7
breakdown_MVcm, sheet_cm2, T_hot = 10.0, 1e11, 398.15

eps_s, eps_ox = eps_r_si * eps0, eps_r_ox * eps0
N = doping_cm3 * 1e-21
E_ox = field_MVcm * 0.1                      # V/nm
D = eps_ox * E_ox
kT = k_B * T
to_uC = q * 1e14 * 1e6                       # e/nm^2 to uC/cm^2

length, cells = 24.0, 480
x = np.linspace(0.0, length, cells + 1)
h = x[1] - x[0]
mid = cells // 2
weight = np.full(cells + 1, h)
weight[[0, -1]] = h / 2


def depletion_drop(disp, dens):
    return disp**2 / (2 * eps_s * dens)


def fermi(j, eta):
    """Normalized Fermi integral, by trapezoid rule in sqrt(energy)."""
    u = np.arange(0.0, 9.0, 0.05)
    w = np.full(u.size, 0.05)
    w[0] /= 2
    arg = np.asarray(eta)[..., None] - u**2
    return np.sum(2 * w * u**(2 * j + 1) * expit(arg), axis=-1) / gamma(j + 1)


def band_density(temp):
    mass = (m_long * m_trans**2) ** (1 / 3)
    return 12 * (mass * k_B * temp / (2 * np.pi * hbar2_m)) ** 1.5


def start_profile(disp, dens, bulk):
    width = disp / dens
    dist = np.minimum(x, length - x)
    return bulk - dens * np.maximum(width - dist, 0)**2 / (2 * eps_s)


def solve_poisson(density, disp, dens, phi):
    """Newton solution; density(phi) returns n and dn/dphi."""
    phi = phi.copy()
    c = eps_s / h
    for _ in range(300):
        n, dn = density(phi)
        flux = c * np.diff(phi)
        res = weight * (dens - n)
        res[:-1] += flux
        res[1:] -= flux
        res[[0, -1]] -= disp
        band = np.zeros((3, cells + 1))
        band[0, 1:] = c
        band[2, :-1] = c
        band[1] = -2 * c - weight * dn
        band[1, [0, -1]] += c
        step = np.clip(solve_banded((1, 1), band, -res), -0.1, 0.1)
        phi += step
        if np.max(np.abs(step)) < 1e-10:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def boltzmann_drop(disp, dens):
    def density(phi):
        n = dens * np.exp(phi / kT)
        return n, n / kT
    phi = solve_poisson(density, disp, dens, start_profile(disp, dens, 0.0))
    return phi[mid] - phi[0]


def fermi_gate(disp, dens, temp):
    """Return drop, surface density, reduced Fermi level and profile."""
    th, Nc = k_B * temp, band_density(temp)
    eta = brentq(lambda z: Nc * fermi(0.5, z) - dens, -15, 15)

    def density(phi):
        return Nc * fermi(0.5, phi / th), Nc * fermi(-0.5, phi / th) / th
    phi = solve_poisson(density, disp, dens,
                        start_profile(disp, dens, eta * th))
    return phi[mid] - phi[0], Nc * fermi(0.5, phi[0] / th), eta, phi


def quantum_gate(disp, dens, phi):
    """Self-consistent Hartree electrons, hard walls, six Si valleys."""
    valleys = [(2, m_long, m_trans),
               (4, m_trans, np.sqrt(m_long * m_trans))]
    for _ in range(100):
        old = phi
        sets = []
        for g, mz, md in valleys:
            t = hbar2_m / (2 * mz * h**2)
            e, v = eigh_tridiagonal(2 * t - old[1:-1],
                                    np.full(cells - 2, -t),
                                    select='v', select_range=(-5.0, 0.8))
            prob = np.zeros((cells + 1, e.size))
            prob[1:-1] = v**2 / h
            sets.append((g * md * kT / (np.pi * hbar2_m), mz, e, prob))

        def density(trial):
            n, dn = np.zeros(cells + 1), np.zeros(cells + 1)
            for c, _mz, e, prob in sets:
                arg = ((trial - old)[:, None] - e) / kT
                n += c * np.sum(prob * np.logaddexp(0, arg), axis=1)
                dn += c / kT * np.sum(prob * expit(arg), axis=1)
            return n, dn
        phi = solve_poisson(density, disp, dens, old)
        if np.max(np.abs(phi - old)) < 1e-6:
            break
    else:
        raise RuntimeError("Schroedinger-Poisson did not converge")
    wall = sum(np.sum(c * np.logaddexp(0, -e / kT) * hbar2_m / (2 * mz)
                      * prob[1] / h**2) for c, mz, e, prob in sets)
    return phi[mid] - phi[0], wall, density(phi)[0][mid], phi


# Depletion layer: integrate until the field vanishes
psi_dep, W = depletion_drop(D, N), D / N


def zero_field(_x, y):
    return y[1]


zero_field.terminal = True
zero_field.direction = -1
sol = solve_ivp(lambda _x, y: [y[1], -N / eps_s], (0, 20),
                [0.0, D / eps_s], events=zero_field, rtol=1e-9, atol=1e-12)
assert abs(sol.t_events[0][0] / W - 1) < 1e-6
assert abs(sol.y_events[0][0][0] / psi_dep - 1) < 1e-6

# Boltzmann electrons: first integral and strong-depletion offset
psi_boltz = boltzmann_drop(D, N)
assert abs(psi_boltz - psi_dep - kT * (1 - np.exp(-psi_boltz / kT))) < 3e-4
for disp, dens in [(2 * D, N), (2 * D, 0.8 * N), (1.5 * D, N)]:
    offset = boltzmann_drop(disp, dens) - depletion_drop(disp, dens)
    assert abs(offset - kT) < 3e-4

# Fermi electrons: pressure correction, checked on the Poisson solution
psi_fd, n_surf, eta, phi_fd = fermi_gate(D, N, T)
for j in (0.5, 1.5):
    direct = quad(lambda z: z**j * expit(eta - z), 0, 80,
                  points=[1, 5, 20], limit=200)[0]
    assert abs(fermi(j, eta) * gamma(j + 1) / direct - 1) < 1e-6
Nc = band_density(T)
P_bulk = kT * Nc * fermi(1.5, eta)
P_surf = kT * Nc * fermi(1.5, phi_fd[0] / kT)
assert abs(psi_fd - psi_dep - (P_bulk - P_surf) / N) < 3e-4
assert P_bulk / N > kT

# Differential gate thickness
slope = (fermi_gate(1.01 * D, N, T)[0]
         - fermi_gate(0.99 * D, N, T)[0]) / (0.02 * D)
assert abs(slope * eps_s * (N - n_surf) / D - 1) < 0.005

# Weak displacement, Fermi electrons: linear screening, not a square law
screen = np.sqrt(eps_s * kT / (Nc * fermi(-0.5, eta)))
D_tiny = 0.002 * D
psi_tiny = fermi_gate(D_tiny, N, T)[0]
assert abs(psi_tiny * eps_s / (D_tiny * screen) - 1) < 0.01
psi_weak = fermi_gate(0.1 * D, N, T)[0]

# Quantum electrons: force balance with computed wall pressure
psi_qm, P_wall, n_mid, phi_qm = quantum_gate(D, N, phi_fd)
assert abs(n_mid / N - 1) < 2e-3
assert abs(phi_qm[mid] - phi_fd[mid]) < 1e-3
assert abs(psi_qm - psi_dep - (P_bulk - P_wall) / N) < 1e-3
assert 0 < P_wall < P_bulk

# Sizes of further neglected effects
psi_hot = fermi_gate(D, N, T_hot)[0]
k_F = (3 * np.pi**2 * N / 6) ** (1 / 3)
exchange = -(3 * k_F / (4 * np.pi)) / (4 * np.pi * eps_s) / 3
psi_sheet = depletion_drop(D - sheet_cm2 * 1e-14, N)
psi_low = depletion_drop(D, 0.8 * N)
holes = Nv_cm3 * np.exp(-(gap + eta * kT - psi_fd) / kT)
V_ox = E_ox * t_ox
assert V_ox < barrier and psi_fd < gap
E_SI = E_ox * 1e9
action = (4 * np.sqrt(2 * m_ox * sc.m_e) * q**1.5
          * (barrier**1.5 - (barrier - V_ox)**1.5)
          / (3 * sc.hbar * q * E_SI))
J_cm2 = (q**3 * E_SI**2 / (8 * np.pi * sc.h * barrier * q * m_ox)
         * np.exp(-action) * 1e-4)
moving = J_cm2 / (q * v_drift_cm)


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


print("INPUTS (rough typical values)")
show("Relative permittivity Si", eps_r_si, "", ".1f")
show("Relative permittivity SiO2", eps_r_ox, "", ".1f")
show("Active gate doping", doping_cm3, "cm^-3", ".2e")
show("Oxide field", field_MVcm, "MV/cm", ".2f")
show("Oxide thickness", t_ox, "nm", ".2f")
show("Temperature", T, "K", ".1f")
show("Longitudinal mass", m_long, "m_e", ".3f")
show("Transverse mass", m_trans, "m_e", ".3f")
print("DEPLETION RESULT")
show("Displacement D", D * to_uC, "uC/cm2")
show("Field on silicon side", D / eps_s * 10, "MV/cm", ".3f")
show("Depletion width W", W, "nm", ".3f")
show("Depletion potential", psi_dep, "V")
show("Oxide voltage", V_ox, "V", ".3f")
show("Gate drop / oxide voltage", 100 * psi_dep / V_ox, "%", ".1f")
show("Added oxide, depletion formula", eps_ox * W / eps_s, "nm", ".3f")
print("MORE COMPLETE ELECTRONS")
show("Thermal voltage", kT * 1e3, "mV", ".2f")
show("Drop, Boltzmann", psi_boltz, "V")
show("Reduced Fermi level above band edge", eta, "kT", ".3f")
show("Bulk pressure / (qN)", P_bulk / N * 1e3, "mV", ".2f")
show("Surface pressure / (qN), Fermi", P_surf / N * 1e3, "mV", ".4f")
show("Drop, Fermi", psi_fd, "V")
show("Formula error against Fermi", 100 * (psi_dep / psi_fd - 1), "%", ".1f")
show("Added oxide, Fermi", eps_ox * slope, "nm", ".3f")
show("Wall pressure / (qN), quantum", P_wall / N * 1e3, "mV", ".2f")
show("Drop, quantum Hartree", psi_qm, "V")
show("Formula error against quantum", 100 * (psi_dep / psi_qm - 1), "%", ".1f")
print("WEAK FIELD, one tenth of the example field")
show("Screening length", screen, "nm", ".3f")
show("Drop, square law", depletion_drop(0.1 * D, N) * 1e3, "mV", ".2f")
show("Drop, Fermi", psi_weak * 1e3, "mV", ".2f")
print("OTHER NEGLECTED EFFECTS")
show("Hot temperature", T_hot, "K", ".2f")
show("Drop at hot temperature, Fermi", psi_hot, "V")
show("Exchange pressure / (qN), zero-temperature formula", exchange * 1e3, "mV", ".2f")
show("Positive interface charge / q, assumed", sheet_cm2, "cm^-2", ".1e")
show("Depletion potential with that charge", psi_sheet, "V")
show("Depletion potential, 20% less doping", psi_low, "V")
show("Mean dopants in a cube of side W", N * W**3, "", ".2f")
show("Silicon gap, rough", gap, "eV", ".2f")
show("Valence-band density, rough", Nv_cm3, "cm^-3", ".1e")
show("Surface holes, estimate", holes, "cm^-3", ".1e")
show("Oxide barrier, rough", barrier, "eV", ".2f")
show("Oxide tunnelling mass, rough", m_ox, "m_e", ".2f")
show("Tunnel current, rough estimate", J_cm2, "A/cm2", ".0e")
show("Carrier speed, assumed", v_drift_cm, "cm/s", ".0e")
show("Moving carriers from tunnelling", moving, "cm^-3", ".0e")
show("Oxide breakdown field, rough", breakdown_MVcm, "MV/cm", ".0f")
show("Oxide field / breakdown", field_MVcm / breakdown_MVcm, "", ".2f")
print("PASS")
```

It prints:

```
INPUTS (rough typical values)
Relative permittivity Si: 11.7 
Relative permittivity SiO2: 3.9 
Active gate doping: 5.00e+19 cm^-3
Oxide field: 5.00 MV/cm
Oxide thickness: 2.00 nm
Temperature: 300.0 K
Longitudinal mass: 0.916 m_e
Transverse mass: 0.190 m_e
DEPLETION RESULT
Displacement D: 1.7266 uC/cm2
Field on silicon side: 1.667 MV/cm
Depletion width W: 2.155 nm
Depletion potential: 0.1796 V
Oxide voltage: 1.000 V
Gate drop / oxide voltage: 18.0 %
Added oxide, depletion formula: 0.718 nm
MORE COMPLETE ELECTRONS
Thermal voltage: 25.85 mV
Drop, Boltzmann: 0.2054 V
Reduced Fermi level above band edge: 1.232 kT
Bulk pressure / (qN): 33.93 mV
Surface pressure / (qN), Fermi: 0.0126 mV
Drop, Fermi: 0.2135 V
Formula error against Fermi: -15.9 %
Added oxide, Fermi: 0.719 nm
Wall pressure / (qN), quantum: 10.35 mV
Drop, quantum Hartree: 0.2032 V
Formula error against quantum: -11.6 %
WEAK FIELD, one tenth of the example field
Screening length: 0.735 nm
Drop, square law: 1.80 mV
Drop, Fermi: 12.66 mV
OTHER NEGLECTED EFFECTS
Hot temperature: 398.15 K
Drop at hot temperature, Fermi: 0.2209 V
Exchange pressure / (qN), zero-temperature formula: -6.14 mV
Positive interface charge / q, assumed: 1.0e+11 cm^-2
Depletion potential with that charge: 0.1763 V
Depletion potential, 20% less doping: 0.2245 V
Mean dopants in a cube of side W: 0.50 
Silicon gap, rough: 1.12 eV
Valence-band density, rough: 1.8e+19 cm^-3
Surface holes, estimate: 3.1e+03 cm^-3
Oxide barrier, rough: 3.10 eV
Oxide tunnelling mass, rough: 0.42 m_e
Tunnel current, rough estimate: 2e-02 A/cm2
Carrier speed, assumed: 1e+07 cm/s
Moving carriers from tunnelling: 1e+10 cm^-3
Oxide breakdown field, rough: 10 MV/cm
Oxide field / breakdown: 0.50 
PASS
```
